# Why the static dielectric constant governs shallow donors in 3C-SiC: a numerical check

```python
"""Shallow donor in a polar crystal: why the static dielectric constant enters.

Result under test: for a fixed donor ion and linear coupling to LO phonons,
the ion attraction is exactly -1/(eps0 r) once its own lattice displacement is
removed. The rest is the electron's phonon cloud. To second order it raises
the binding by the fraction alpha/6 for a slow electron, and it stays bounded
for a fast one.
Symbols: eps0, epsinf = static and high-frequency dielectric constants;
eta = eps0/epsinf - 1; w = phonon energy in donor units (mass = 1, eps0 = 1,
donor ground state -1/2); alpha = Froehlich coupling = eta/sqrt(2 w).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, inv
from scipy.optimize import brentq, minimize
from scipy.special import erf

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
KB_EV = sc.k / sc.e

# ---- rough typical inputs for 3C-SiC ----
eps0, epsinf = 9.7, 6.5
m_t, m_l = 0.25, 0.68
E_LO = 0.120            # eV
cell_nm = 0.436
temperature = 300.0     # K
density = 1e17          # cm^-3
eta = eps0 / epsinf - 1
delta = 1 / epsinf - 1 / eps0

# ---- polar oscillator: zero of eps(nu) is the LO energy ----
E_TO = E_LO * np.sqrt(epsinf / eps0)


def eps_lattice(nu):
    return epsinf + (eps0 - epsinf) / (1 - (nu / E_TO) ** 2)


assert abs(brentq(eps_lattice, 1.001 * E_TO, 3 * E_TO) - E_LO) < 1e-9
for nu in (0.02, 0.05, 0.2):
    inverse = 1 / epsinf - delta / (1 - (nu / E_LO) ** 2)
    assert abs(1 / eps_lattice(nu) - inverse) < 1e-10


# ---- exact removal of the ion's displacement, electron free to hop ----
def ring_spectra(w, sites=6, levels=70):
    g = np.sqrt(0.4 * w)
    hop = -(np.roll(np.eye(sites), 1, 0) + np.roll(np.eye(sites), -1, 0))
    wave = np.diag(np.cos(2 * np.pi * np.arange(sites) / sites))
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    x = lower + lower.T
    number = np.diag(np.arange(levels))
    one_s, one_l = np.eye(sites), np.eye(levels)
    common = np.kron(hop, one_l) + w * np.kron(one_s, number)
    original = common + g * np.kron(wave - one_s, x)
    static = 2 * g**2 / w * wave - g**2 / w * one_s
    shifted = common + g * np.kron(wave, x) + np.kron(static, one_l)
    return np.linalg.eigvalsh(original)[:3], np.linalg.eigvalsh(shifted)[:3]


ring_error = 0.0
for w_ring in (0.1, 1.0, 10.0):
    before, after = ring_spectra(w_ring)
    ring_error = max(ring_error, np.max(np.abs(before - after)))
assert ring_error < 1e-6

# Sum over wave vectors of the cross term gives 1/r (smoothed at small r).
r_test, smooth = 2.0, 0.2
cross = quad(lambda q: 2 / np.pi * np.sinc(q * r_test / np.pi)
             * np.exp(-(q * smooth) ** 2 / 4), 0, 70, limit=400)[0]
assert abs(cross - erf(r_test / smooth) / r_test) < 1e-7
assert abs(cross - 1 / r_test) < 1e-6


# ---- free polaron: mass term alpha/6 from the wave-vector integral ----
def free_sum(k):
    def integrand(q):
        d = q * q / 2 + 1
        return np.arctanh(k * q / d) / (k * q) / np.pi
    return quad(integrand, 0, np.inf, epsabs=1e-12, epsrel=1e-11)[0]


k_small = 0.1
mass_coefficient = (free_sum(k_small) * np.sqrt(2) - 1) / (k_small**2 / 2)
assert abs(mass_coefficient - 1 / 6) < 2e-3


# ---- radial grid in ln r, donor units ----
def grid(n):
    x = np.linspace(np.log(3e-4), np.log(30.0), n)
    return x, np.exp(x), x[1] - x[0]


def ground(potential, r, h):
    diagonal = (1 / h**2 + 0.125) / r**2 + potential
    off = -0.5 / (h**2 * r[:-1] * r[1:])
    e, y = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    return e[0], y[:, 0] / np.sqrt(h)


def partial_wave_sums(w, n, l_max=24):
    """Coulomb-minus-free sum and free sum of the second-order energy."""
    x, r, h = grid(n)
    e0, y = ground(-1 / r, r, h)
    assert abs(e0 + 0.5) < 3e-3
    source = np.sqrt(r) * y
    distance = np.abs(x[:, None] - x[None, :])
    kinetic = (np.diag(np.full(n, 1 / h**2))
               - np.diag(np.full(n - 1, 0.5 / h**2), 1)
               - np.diag(np.full(n - 1, 0.5 / h**2), -1))
    difference = free = 0.0
    for l in range(l_max + 1):
        base = 0.5 * (l + 0.5) ** 2 + r**2 * (w - e0)
        kernel = np.exp(-(l + 0.5) * distance)
        g_free = inv(kinetic + np.diag(base))
        g_coul = inv(kinetic + np.diag(base - r))
        t_free = 0.5 * h * source @ (g_free * kernel) @ source
        t_coul = 0.5 * h * source @ (g_coul * kernel) @ source
        difference += t_coul - t_free
        free += t_free
    # Tails: terms fall as (l+1/2)^-4 and (l+1/2)^-2.
    difference += (t_coul - t_free) * (l_max + 0.5)**4 / (3 * (l_max + 1)**3)
    free += t_free * (l_max + 0.5) ** 2 / (l_max + 1)
    return np.array([difference, free])


def cloud_sum(w):
    """Second-order energy divided by -(w eta); also the free-part check."""
    fine, coarse = partial_wave_sums(w, 500), partial_wave_sums(w, 250)
    difference, free_grid = (4 * fine - coarse) / 3
    kappa = np.sqrt(1 + 2 * w)
    free = quad(lambda p: 32 * p / np.pi / (1 + p * p) ** 4
                * np.arctan(p / kappa), 0, np.inf)[0]
    return free + difference, free, free_grid


def binding_gain(w):
    """Extra binding per unit eta, counted from the free polaron."""
    return w * (cloud_sum(w)[0] - 1 / np.sqrt(2 * w))


slow_ratio = binding_gain(20.0) * 12 * np.sqrt(40.0)
assert abs(slow_ratio - 1) < 0.1
fast_value = 0.002 * cloud_sum(0.002)[0]
assert abs(fast_value - 5 / 16) < 0.01

# ---- fast limit: self-consistent electron in its mean lattice cloud ----
x, r, h = grid(1000)
energy, y = ground(-1 / r, r, h)
for _ in range(25):
    charge = y**2 * h
    inside = np.cumsum(charge) - charge / 2
    outer = charge / r
    outside = np.cumsum(outer[::-1])[::-1] - outer / 2
    phi = inside / r + outside
    self_term = 0.5 * eta * np.sum(charge * phi)
    energy, y = ground(-1 / r - eta * phi, r, h)
fast_scf = -2 * (energy + self_term)
fast_trial = (1 + 5 * eta / 16) ** 2
assert abs(fast_scf / fast_trial - 1) < 0.01


# ---- anisotropic donor: ellipsoidal trial function, eps = 1 ----
nodes, weights = np.polynomial.legendre.leggauss(100)
mu, mu_w = (nodes + 1) / 2, weights / 2


def trial_energy(log_radii, mt, ml):
    a, b = np.exp(log_radii)
    kinetic = (1 / (mt * a * a) + 1 / (2 * ml * b * b)) / 3
    return kinetic - np.sum(mu_w / np.sqrt(a*a*(1 - mu**2) + b*b*mu**2))


def trial_binding(mt, ml):
    start = [np.log(1 / mt), np.log(1 / ml)]
    return -minimize(trial_energy, start, args=(mt, ml), method="Nelder-Mead",
                     options={"xatol": 1e-8, "fatol": 1e-12}).fun


def gaussian_binding(mt, ml):
    exps = 0.004 * 3.2 ** np.arange(7)
    a, b = [z.ravel() for z in np.meshgrid(exps, exps)]
    A, B = a[:, None] + a, b[:, None] + b
    overlap = np.pi / A * np.sqrt(np.pi / B)
    kin = (2 * np.outer(a, a) / (A * mt) + np.outer(b, b) / (B * ml)) * overlap
    pot = np.zeros_like(A)
    for s, ws in zip(mu, mu_w):
        t = 0.5 * s / (1 - s)
        jac = 0.5 / (1 - s) ** 2
        pot -= (ws * jac * 2 / np.sqrt(np.pi) * np.pi / (A + t * t)
                * np.sqrt(np.pi / (B + t * t)))
    norm = 1 / np.sqrt(np.diag(overlap))
    scale = np.outer(norm, norm)
    return -eigh((kin + pot) * scale, overlap * scale, eigvals_only=True)[0]


assert abs(gaussian_binding(0.33, 0.33) / 0.165 - 1) < 5e-3
assert abs(trial_binding(0.33, 0.33) / 0.165 - 1) < 1e-6
e_trial, e_gauss = trial_binding(m_t, m_l), gaussian_binding(m_t, m_l)
assert abs(e_trial / e_gauss - 1) < 0.015

# ---- 3C-SiC example ----
mass = 2 * e_trial
R0 = e_trial * HARTREE / eps0**2
R_gauss = e_gauss * HARTREE / eps0**2
R_inf = e_trial * HARTREE / epsinf**2
radius = eps0 / mass
w_sic = E_LO / (2 * R0)
alpha = delta * np.sqrt(mass / (2 * E_LO / HARTREE))
assert abs(alpha - eta / np.sqrt(2 * w_sic)) < 1e-10
polaron_radius = 1 / np.sqrt(2 * mass * E_LO / HARTREE)
_, free_exact, free_grid = cloud_sum(w_sic)
assert abs(free_grid / free_exact - 1) < 0.015
bindings = {f: R0 * (1 + 2 * eta * binding_gain(f * w_sic))
            for f in (0.1, 1.0, 10.0)}
E_B = bindings[1.0]
assert abs(E_B - R0) < 0.2 * abs(R_inf - R0)
assert R_inf < E_LO

# ---- neglected effects ----
kT = KB_EV * temperature
occupation = 1 / np.expm1(E_LO / kT)
n_au = density * (BOHR_NM * 1e-7) ** 3
debye = np.sqrt(eps0 * kT / HARTREE / (4 * np.pi * n_au))
screen_shift = quad(lambda s: 4 * s * np.exp(-2 * s / radius) / radius**3
                    * (1 - np.exp(-s / debye)) / eps0,
                    0, 40 * radius)[0] * HARTREE
m_dos = (m_l * m_t**2) ** (1 / 3)
n_band = 3 * 2 * (m_dos * kT / HARTREE / (2 * np.pi)) ** 1.5
half_spacing = (3 / (4 * np.pi * n_au)) ** (1 / 3)
# The central-cell integral is first order only and does not give the size of
# the effect: solving the one-valley potential adds several times more binding,
# and three times its strength gives a deep state.
bond = np.sqrt(3) / 4 * cell_nm / BOHR_NM
central = quad(lambda s: 4 * s * np.exp(-2 * s / radius) / radius**3
               * (1 - 1 / epsinf) * (1 - s / bond), 0, bond)[0] * HARTREE

print(f"input static dielectric constant: {eps0:.1f}")
print(f"input high-frequency dielectric constant: {epsinf:.1f}")
print(f"input transverse, longitudinal mass: {m_t:.2f}, {m_l:.2f} m_e")
print(f"input LO phonon energy: {E_LO:.3f} eV")
print(f"input cubic cell: {cell_nm:.3f} nm")
print(f"TO energy from the oscillator: {E_TO:.4f} eV")
print(f"eta = eps0/epsinf - 1: {eta:.4f}")
print(f"Delta = 1/epsinf - 1/eps0: {delta:.5f}")
print(f"lattice eps at 1s-2p energy {0.75*R0:.4f} eV: "
      f"{eps_lattice(0.75*R0):.2f}")
print(f"lattice eps at binding energy: {eps_lattice(R0):.2f}")
print(f"largest spectrum change on shifting oscillator: {ring_error:.1e}")
print(f"free-polaron mass coefficient: {mass_coefficient:.4f} (1/6 expected)")
print(f"slow-limit gain / (alpha/6 law), w = 20: {slow_ratio:.3f}")
print(f"fast-limit density term, w = 0.002: {fast_value:.4f} (5/16 expected)")
print(f"equivalent isotropic mass: {mass:.4f} m_e")
print(f"binding R0 with eps0, trial function: {R0:.4f} eV")
print(f"binding with eps0, Gaussian basis: {R_gauss:.4f} eV")
print(f"binding with epsinf: {R_inf:.4f} eV")
print(f"ratio R0 / LO energy: {R0/E_LO:.3f}")
print(f"ratio epsinf binding / LO energy: {R_inf/E_LO:.3f}")
print(f"LO energy in donor units w: {w_sic:.3f}")
print(f"donor radius: {radius*BOHR_NM:.3f} nm")
print(f"polaron radius: {polaron_radius*BOHR_NM:.3f} nm")
print(f"Froehlich alpha: {alpha:.4f}")
print(f"binding R0(1+alpha/6): {R0*(1+alpha/6):.4f} eV")
print(f"binding, full second order: {E_B:.4f} eV")
print(f"second-order gain over R0: {100*(E_B/R0-1):.2f} percent")
for f, value in bindings.items():
    print(f"LO energy {f*E_LO:.3f} eV: alpha {alpha/np.sqrt(f):.3f}, "
          f"binding {value:.4f} eV")
print(f"fast limit from bare edge, trial: {R0*fast_trial:.4f} eV")
print(f"fast limit from bare edge, self-consistent: {R0*fast_scf:.4f} eV")
print(f"temperature: {temperature:.0f} K, thermal energy {kT:.4f} eV")
print(f"LO phonon occupation: {occupation:.4f}")
print(f"carrier and donor density: {density:.1e} cm^-3")
print(f"Debye length: {debye*BOHR_NM:.2f} nm")
print(f"first-order loss by carrier screening: {screen_shift:.4f} eV")
print(f"density / band effective density: {n_au/n_band:.4f}")
print(f"radius of sphere holding one donor: {half_spacing*BOHR_NM:.2f} nm")
print(f"bond length: {bond*BOHR_NM:.3f} nm")
print(f"first-order central-cell term (too low), one valley: {central:.4f} eV")
print(f"first-order central-cell term (too low), three valleys in phase: {3*central:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
input static dielectric constant: 9.7
input high-frequency dielectric constant: 6.5
input transverse, longitudinal mass: 0.25, 0.68 m_e
input LO phonon energy: 0.120 eV
input cubic cell: 0.436 nm
TO energy from the oscillator: 0.0982 eV
eta = eps0/epsinf - 1: 0.4923
Delta = 1/epsinf - 1/eps0: 0.05075
lattice eps at 1s-2p energy 0.0367 eV: 10.22
lattice eps at binding energy: 10.76
largest spectrum change on shifting oscillator: 6.7e-14
free-polaron mass coefficient: 0.1670 (1/6 expected)
slow-limit gain / (alpha/6 law), w = 20: 0.984
fast-limit density term, w = 0.002: 0.3131 (5/16 expected)
equivalent isotropic mass: 0.3383 m_e
binding R0 with eps0, trial function: 0.0489 eV
binding with eps0, Gaussian basis: 0.0489 eV
binding with epsinf: 0.1089 eV
ratio R0 / LO energy: 0.408
ratio epsinf binding / LO energy: 0.908
LO energy in donor units w: 1.227
donor radius: 1.517 nm
polaron radius: 0.969 nm
Froehlich alpha: 0.3143
binding R0(1+alpha/6): 0.0515 eV
binding, full second order: 0.0515 eV
second-order gain over R0: 5.29 percent
LO energy 0.012 eV: alpha 0.994, binding 0.0560 eV
LO energy 0.120 eV: alpha 0.314, binding 0.0515 eV
LO energy 1.200 eV: alpha 0.099, binding 0.0497 eV
fast limit from bare edge, trial: 0.0651 eV
fast limit from bare edge, self-consistent: 0.0652 eV
temperature: 300 K, thermal energy 0.0259 eV
LO phonon occupation: 0.0097
carrier and donor density: 1.0e+17 cm^-3
Debye length: 11.77 nm
first-order loss by carrier screening: 0.0115 eV
density / band effective density: 0.0064
radius of sphere holding one donor: 13.37 nm
bond length: 0.189 nm
first-order central-cell term (too low), one valley: 0.0073 eV
first-order central-cell term (too low), three valleys in phase: 0.0220 eV
all assertions hold
```
